\section{Stopband, mirror depth and cavity modes of a copper grating on 42$^\circ$ YX LiTaO$_3$}

A periodic row of metal strips on a piezoelectric crystal acts as a distributed mirror for a surface-guided acoustic wave. Two such mirrors facing each other form a cavity. This page solves the coupling-of-modes (COM) equations for one grating and uses the reflection phase to place the cavity modes.

\subsection{Problem}

Copper strips of pitch $p$ lie on 42$^\circ$ YX LiTaO$_3$, and the wave travels along the crystal axis $X$, perpendicular to the strips. Each grating has $N$ identical strips and a length $L=Np$, so that its edges lie half a pitch outside the centres of its end strips. Two identical gratings face each other across a strip-free gap. The distance between their facing edges is $L_c=(M+\tfrac12)p$, with $M$ an integer.

\begin{center}
\begin{tabular}{lll}
Quantity & Value & Status \\
\hline
pitch $p$ & 1.2 $\mu$m & given \\
strips per grating $N$ & 60 & given \\
gap integer $M$ & 200 & given \\
wave velocity $v$ & 4000 m/s & assumed \\
coupling per pitch $|\kappa|p$ & 0.05 & assumed \\
\end{tabular}
\end{center}

The two assumed values define a model grating, and the numerical results below belong to that model. Its further premises are:
\begin{itemize}
\item One forward and one backward wave are present, without loss or scattering into other waves.
\item The velocity $v$ is independent of frequency and is the same in the gratings and in the gap.
\item All strips are grounded, so the equations contain no drive voltage.
\item The structure is symmetric under reflection about the centre of a strip.
\end{itemize}

Find:
\begin{enumerate}
\item[(a)] the centre frequency and the width of the stopband;
\item[(b)] the reflected amplitude and the transmitted power fraction of one grating at the centre frequency;
\item[(c)] the penetration depth of the wave into the grating;
\item[(d)] the spacing of the cavity modes near the centre, and the number of modes inside the stopband;
\item[(e)] the smallest number of strips for which one grating transmits less than 0.01\,\% of the power at the centre.
\end{enumerate}

\subsection{Derivation}

\subsubsection{The coupled equations}

We use the time factor $e^{-i\omega t}$ and write the wave as
\begin{equation}
u(x,t)=\mathrm{Re}\left\{\left[A(x)e^{i\pi x/p}+B(x)e^{-i\pi x/p}\right]e^{-i\omega t}\right\}.
\end{equation}
The amplitudes are normalised so that $|A|^2$ and $|B|^2$ are the powers carried forward and backward. Without reflections the forward wave is $e^{i\omega x/v}$, so $A$ varies as $e^{i\delta x}$ with the detuning
\begin{equation}
\delta=\frac{\omega}{v}-\frac{\pi}{p}.
\label{eq:detuning}
\end{equation}

The scattering by the strips has period $p$. Its harmonics $e^{\pm 2\pi i x/p}$ convert one carrier into the other, which gives coupling terms with constant coefficients. The COM model keeps these terms and drops the rapidly varying ones:
\begin{equation}
\frac{dA}{dx}=i\delta A+c_1B,\qquad
\frac{dB}{dx}=-i\delta B+c_2A .
\end{equation}
Without loss, the net power $|A|^2-|B|^2$ does not depend on $x$. This requires $\mathrm{Re}(c_1A^*B)=\mathrm{Re}(c_2^*A^*B)$ for every $A$ and $B$, hence $c_2=c_1^*$. With $c_1=i\kappa$ the equations become
\begin{equation}
\frac{dA}{dx}=i\delta A+i\kappa B,\qquad
\frac{dB}{dx}=-i\delta B-i\kappa^*A .
\label{eq:com}
\end{equation}

\subsubsection{The stopband}

Differentiating the first equation and eliminating $B$ gives
\begin{equation}
\frac{d^2A}{dx^2}=-q^2A,\qquad q^2=\delta^2-|\kappa|^2 .
\label{eq:q}
\end{equation}
For $|\delta|>|\kappa|$ the wavenumber $q$ is real and the waves propagate. For $|\delta|<|\kappa|$ it is imaginary and the amplitudes are built from growing and decaying exponentials. The stopband therefore extends from $\delta=-|\kappa|$ to $\delta=+|\kappa|$. By \eqref{eq:detuning} its centre is at $\omega=\pi v/p$, and its width in angular frequency is $2v|\kappa|$. Dividing by $2\pi$ gives
\begin{equation}
f_0=\frac{v}{2p},\qquad
\Delta f=\frac{v|\kappa|}{\pi},\qquad
\frac{\Delta f}{f_0}=\frac{2|\kappa|p}{\pi}.
\label{eq:band}
\end{equation}

\subsubsection{Reflection from a finite grating}

Let the grating occupy $0<x<L$, with a wave incident from the left and none from the right, so that $B(L)=0$. Inside the stopband define $s=\sqrt{|\kappa|^2-\delta^2}$. The solution that meets the boundary condition is $B=C\sinh[s(L-x)]$, with $C$ a constant. The second equation of \eqref{eq:com} then yields
\begin{equation}
A=\frac{C}{i\kappa^*}\left\{s\cosh[s(L-x)]-i\delta\sinh[s(L-x)]\right\}.
\end{equation}
The reflection coefficient at the entrance is
\begin{equation}
r=\frac{B(0)}{A(0)}=\frac{i\kappa^*\sinh(sL)}{s\cosh(sL)-i\delta\sinh(sL)} .
\label{eq:r}
\end{equation}
At the centre, $\delta=0$ and $s=|\kappa|$. With conservation of power this gives
\begin{equation}
|r|=\tanh(|\kappa|L),\qquad
T=1-|r|^2=\frac{1}{\cosh^2(|\kappa|L)} .
\label{eq:centre}
\end{equation}

\subsubsection{Penetration depth}

The phase of \eqref{eq:r} is
\begin{equation}
\varphi(\delta)=\arg(i\kappa^*)+\arctan\frac{\delta\tanh(sL)}{s}.
\label{eq:phase}
\end{equation}
Now replace the grating by a sharp mirror of fixed phase at a depth $L_p$ behind the entrance. The path to this mirror and back contributes the phase $2\delta L_p$. Equating the slopes of the two phases at $\delta=0$ gives
\begin{equation}
L_p=\frac12\left.\frac{d\varphi}{d\delta}\right|_{\delta=0}
=\frac{\tanh(|\kappa|L)}{2|\kappa|}
\;\longrightarrow\;\frac{1}{2|\kappa|}
\quad\text{for } |\kappa|L\to\infty .
\label{eq:depth}
\end{equation}
In that limit both amplitudes fall as $e^{-|\kappa|x}$ at the centre frequency, so the powers $|A|^2$ and $|B|^2$ fall by a factor $e$ over the same length $1/(2|\kappa|)$.

\subsubsection{Cavity modes}

A cavity mode is defined here by a round-trip phase that is a multiple of $2\pi$. The wavenumber in the gap is $\pi/p+\delta$, and by mirror symmetry both gratings have the same reflection phase. With $m$ an integer,
\begin{equation}
2\left(\frac{\pi}{p}+\delta\right)L_c+2\varphi(\delta)=2\pi m .
\label{eq:round}
\end{equation}

Each grating edge lies midway between two strip positions of the continued grating, which is a symmetry point. Reflection about such a point exchanges $A$ and $B$ and turns $\kappa$ into $\kappa^*$ in \eqref{eq:com}. With the origin at the edge, $\kappa$ is therefore real, and $2\arg(i\kappa^*)=\pm\pi$. The half pitch in $L_c=(M+\tfrac12)p$ contributes another $\pi$, so the constant phases add up to a multiple of $2\pi$. What remains is
\begin{equation}
\delta_nL_c+\arctan\frac{\delta_n\tanh(s_nL)}{s_n}=n\pi,
\qquad n=0,\pm1,\pm2,\ldots
\label{eq:modes}
\end{equation}
where $s_n$ is $s$ at $\delta=\delta_n$. The mode $n=0$ lies at the centre of the stopband. To first order in $\delta$ the arctangent equals $2L_p\delta$, so neighbouring modes differ in $\delta$ by $\pi/(L_c+2L_p)$. Multiplication by $v/2\pi$ gives the frequency spacing
\begin{equation}
\Delta f_c=\frac{v}{2(L_c+2L_p)}
\;\longrightarrow\;\frac{v}{2\left(L_c+1/|\kappa|\right)}
\quad\text{for } |\kappa|L\to\infty .
\label{eq:spacing}
\end{equation}
The cavity is longer than its gap by one penetration depth at each end.

\subsection{Numerical solution}

\paragraph{(a) Stopband.} From \eqref{eq:band},
\begin{equation}
f_0=\frac{4000\ \mathrm{m/s}}{2\times 1.2\ \mu\mathrm{m}}=1.667\ \mathrm{GHz},
\qquad
\frac{\Delta f}{f_0}=\frac{2\times 0.05}{\pi}=0.0318.
\end{equation}
The stopband width is $\Delta f=53.1$ MHz.

\paragraph{(b) Reflection at the centre.} The coupling is
\begin{equation}
|\kappa|=\frac{0.05}{1.2\ \mu\mathrm{m}}=41.7\ \mathrm{mm}^{-1},
\end{equation}
and the grating length is $L=60\times 1.2\ \mu\mathrm{m}=72.0\ \mu\mathrm{m}$. Their product is $|\kappa|L=3.00$, which has no unit. Equation \eqref{eq:centre} gives $|r|=0.9951$ and a transmitted power fraction $T=0.987$\,\%.

\paragraph{(c) Penetration depth.} From \eqref{eq:depth},
\begin{equation}
L_p=\frac{0.9951}{2\times 41.67\ \mathrm{mm}^{-1}}=11.94\ \mu\mathrm{m}.
\end{equation}
The long-grating formula $1/(2|\kappa|)$ gives 12.00 $\mu$m.

\paragraph{(d) Cavity modes.} The gap length is $L_c=240.6\ \mu\mathrm{m}$, so \eqref{eq:spacing} yields
\begin{equation}
\Delta f_c=\frac{4000\ \mathrm{m/s}}{2\,(240.6+2\times 11.94)\ \mu\mathrm{m}}=7.562\ \mathrm{MHz}.
\end{equation}
The long-grating form gives 7.559 MHz, which agrees to better than one part in a thousand.

To count the modes, note that the left side of \eqref{eq:modes} rises steadily with $\delta$ from the centre to the upper band edge, because $\tanh(sL)/s$ grows as $s$ falls. At the edge $s\to0$, and the left side reaches
\begin{equation}
|\kappa|L_c+\arctan(|\kappa|L)=11.27=3.59\,\pi .
\end{equation}
The values $n=1,2,3$ therefore have solutions inside the stopband and $n=4$ has none. The condition is odd in $\delta$, so each of these modes has a partner below the centre. Together with $n=0$ the stopband holds 7 modes.

The table compares the roots of \eqref{eq:modes} with the equally spaced estimate $n\,\Delta f_c$.

\begin{center}
\begin{tabular}{ccc}
$n$ & $f_n-f_0$ from \eqref{eq:modes} (MHz) & $n\,\Delta f_c$ (MHz) \\
\hline
1 & 7.553 & 7.562 \\
2 & 15.05 & 15.12 \\
3 & 22.38 & 22.69 \\
\end{tabular}
\end{center}

For $n=1$ the two columns agree to better than two parts in a thousand. Farther out the modes move closer together: the interval from $n=2$ to $n=3$ is 7.33 MHz. Equation \eqref{eq:spacing} is thus the spacing at the centre, where the phase was linearised.

\paragraph{(e) Strips for a given transmission.} Solving \eqref{eq:centre} for the number of strips gives
\begin{equation}
N=\frac{1}{|\kappa|p}\,\mathrm{arcosh}\frac{1}{\sqrt{T}} .
\end{equation}
For $T=0.01$\,\% the right side is 105.97. The next whole number, $N=106$, is the smallest that meets the requirement.

\subsection{Results}

\begin{itemize}
\item Stopband: centre 1.667 GHz, width 53.1 MHz.
\item One grating at the centre: $|r|=0.9951$, $T=0.987$\,\%.
\item Penetration depth: 11.94 $\mu$m.
\item Cavity: mode spacing 7.562 MHz at the centre, 7 modes in the stopband.
\item Transmission below 0.01\,\%: at least 106 strips per grating.
\end{itemize}

At fixed $v$ and $p$, doubling $|\kappa|$ doubles the stopband width and halves the long-grating penetration depth. The cavity then becomes effectively shorter, and by \eqref{eq:spacing} its long-grating mode spacing increases.